# Spinless Landau levels of a Kane band and their shrinking spacing: a numerical check

```python
# Result under test: spinless Landau levels of a Kane conduction band,
#   E_n (1 + alpha E_n) = X_n,  X_n = hw (n + 1/2) + U,  alpha = 1/gap,
# and their spacing  E_{n+1} - E_n = hw / (1 + alpha (E_n + E_{n+1})),
# which falls with energy at fixed field.
# hw: hbar e B / m with band-edge mass m; U: hbar^2 kz^2 / 2m, kz = j pi / W.
# Model: one s band coupled to three p bands a gap below it, no spin.
# Energies in eV, lengths in nm, wave numbers in 1/nm unless a name says otherwise.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.optimize import brentq
from scipy.constants import hbar, e, m_e, k as k_boltzmann, h as planck, epsilon_0, physical_constants

mu_bohr = physical_constants["Bohr magneton in eV/T"][0]

# ---- inputs: round values in the regime of an InAs channel ----
gap = 0.40
mass = 0.025            # in free-electron masses
width = 15.0
field = 10.0            # tesla
split_off = 0.40        # rough spin-orbit splitting of the valence band
barrier = 1.3           # rough conduction-band offset of the barrier
density_cm2 = 1.0e12    # sheet density
mobility_cm2 = 1.0e5    # rough low-temperature mobility, cm2/Vs
permittivity = 15.0     # rough relative permittivity

alpha = 1.0 / gap
C = hbar**2 / (2 * mass * m_e) / e * 1e18      # hbar^2/2m in eV nm^2
hw = hbar * field / (mass * m_e)               # eV
length = np.sqrt(hbar / (e * field)) * 1e9     # magnetic length
kz = np.pi / width
U = C * kz**2


def kane_energy(X):
    return (-1 + np.sqrt(1 + 4 * alpha * X)) / (2 * alpha)


def conduction_states(D, gap_value, count):
    """States nearest the band edge of [[0, D^T], [D, -gap]]."""
    H = sp.bmat([[None, D.T], [D, -gap_value * sp.identity(D.shape[0])]], format="csc")
    start = np.random.default_rng(1).standard_normal(H.shape[0])
    values, vectors = eigsh(H, k=count, sigma=0.0, v0=start)
    order = np.argsort(values)
    return values[order], vectors[:, order]


def ladder(N):
    """Lowering and raising operators from N to N+1 oscillator states."""
    lower, upper = np.zeros((N + 1, N)), np.zeros((N + 1, N))
    for n in range(N):
        if n > 0:
            lower[n - 1, n] = np.sqrt(n)
        upper[n + 1, n] = np.sqrt(n + 1)
    return lower, upper


# ---- test 1: real-space grid, Landau gauge, displaced orbit centre ----
# Phases of the p states are chosen so that the matrix is real.
def grid_levels(gap_value, count=5, M=1600):
    step = 16 * length / (M + 1)
    x = -8 * length + step * np.arange(1, M + 1)
    Dx = sp.diags([1.0, -1.0], [0, -1], shape=(M + 1, M)) / step
    Dy = sp.diags(0.5 / length + x / length**2)
    Dz = kz * sp.identity(M)
    D = np.sqrt(C * gap_value) * sp.vstack([Dx, Dy, Dz])
    return conduction_states(D, gap_value, count)[0]


n = np.arange(5)
X = hw * (n + 0.5) + U
E = kane_energy(X)
spacing = np.diff(E)
E_grid = grid_levels(gap)
S_grid = np.diff(E_grid)
grid_error = np.max(np.abs(E_grid - E))
assert grid_error < 2e-5                       # second-order grid error
identity = hw / (1 + alpha * (E_grid[:-1] + E_grid[1:]))
assert np.allclose(S_grid, identity, rtol=1e-3)
slope_term = 1 + 2 * alpha * E_grid[:-1]
from_lower = (-slope_term + np.sqrt(slope_term**2 + 4 * alpha * hw)) / (2 * alpha)
assert np.allclose(S_grid, from_lower, rtol=1e-3)
assert np.all(np.diff(S_grid) < 0)

# ---- test 2: control, same mass and confinement but a huge gap ----
S_control = np.diff(grid_levels(1000 * gap))
control_ratio = S_control[-1] / S_control[0]
assert abs(control_ratio - 1) < 2e-3
assert abs(S_control[0] / hw - 1) < 2e-3

# ---- test 3: hard-wall channel on a z grid, ladder basis in the plane ----
N, Mz = 6, 199
lower, upper = ladder(N)
step_z = width / (Mz + 1)
Dz = sp.diags([1.0, -1.0], [0, -1], shape=(Mz + 1, Mz)) / step_z
Iz = sp.identity(Mz)
root2l = np.sqrt(2) * length
D = np.sqrt(C * gap) * sp.vstack([
    sp.kron(sp.csr_matrix((lower + upper) / root2l), Iz),
    sp.kron(sp.csr_matrix((lower - upper) / root2l), Iz),
    sp.kron(sp.identity(N), Dz)])
E_channel, V_channel = conduction_states(D, gap, 6)
expected = np.sort([kane_energy(hw * (i + 0.5) + U * j**2)
                    for i in range(N) for j in (1, 2)])[:6]
channel_error = np.max(np.abs(E_channel - expected))
assert channel_error < 3e-5                    # second-order grid error
s_numeric = np.sum(V_channel[:N * Mz]**2, axis=0)
s_formula = (1 + alpha * E_channel) / (1 + 2 * alpha * E_channel)
assert np.allclose(s_numeric, s_formula, atol=1e-5)


# ---- test 4: cyclotron mass from the numerical zero-field band ----
def zero_field_energy(k_plane_squared):
    P = np.sqrt(C * gap)
    H = np.diag([0.0, -gap, -gap, -gap])
    H[0, 1] = H[1, 0] = P * np.sqrt(k_plane_squared)
    H[0, 3] = H[3, 0] = P * kz
    return np.linalg.eigvalsh(H)[-1]


for i in range(4):
    middle = 0.5 * (E_grid[i] + E_grid[i + 1])
    q = brentq(lambda t: zero_field_energy(t) - middle, 0.0, 2.0)
    d = 1e-4
    slope = (zero_field_energy(q + d) - zero_field_energy(q - d)) / (2 * d)
    mass_ratio = C / slope
    assert abs(mass_ratio / (1 + 2 * alpha * middle) - 1) < 1e-5
    assert abs(S_grid[i] * mass_ratio / hw - 1) < 1e-3


# ---- neglected effect: spin-orbit coupling and Zeeman term, eight bands ----
def eight_band_pairs(B, kz_value, so, pairs, N=12):
    l = np.sqrt(hbar / (e * B)) * 1e9
    average = (2 / gap + 1 / (gap + so)) / 3
    P = np.sqrt(C / average)                   # keeps the band-edge mass
    lo, up = ladder(N)
    D = P * np.vstack([(lo + up) / (np.sqrt(2) * l),
                       1j * (lo - up) / (np.sqrt(2) * l),
                       kz_value * np.eye(N + 1, N)])
    sigma = [np.array([[0, 1], [1, 0]], complex),
             np.array([[0, -1j], [1j, 0]]), np.diag([1.0 + 0j, -1.0])]
    L = np.zeros((3, 3, 3), complex)
    for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
        L[a, b, c], L[a, c, b] = -1j, 1j
    size = 3 * (N + 1)
    Hp = -(gap + so / 3) * np.eye(2 * size, dtype=complex)
    for a in range(3):
        Hp += so / 3 * np.kron(sigma[a], np.kron(L[a], np.eye(N + 1)))
    Hp += mu_bohr * B * np.kron(sigma[2], np.eye(size))
    Hs = mu_bohr * B * np.kron(sigma[2], np.eye(N))
    DD = np.kron(np.eye(2), D)
    values = np.linalg.eigvalsh(np.block([[Hs, DD.conj().T], [DD, Hp]]))
    return values[-2 * N:][:2 * pairs].reshape(pairs, 2)


no_so = eight_band_pairs(field, kz, 0.0, 5)
assert np.allclose(no_so.mean(axis=1), E, atol=1e-9)
average = (2 / gap + 1 / (gap + split_off)) / 3
E_P = (C / average) / (hbar**2 / (2 * m_e) / e * 1e18)
g_edge = 2 - 2 / 3 * E_P * split_off / (gap * (gap + split_off))
weak = eight_band_pairs(0.01, 0.0, split_off, 1)[0]
assert abs((weak[1] - weak[0]) / (abs(g_edge) * mu_bohr * 0.01) - 1) < 2e-3
spin = eight_band_pairs(field, kz, split_off, 5)
spin_split = spin[:, 1] - spin[:, 0]
spin_spacing = np.diff(spin.mean(axis=1))
assert np.all(np.diff(spin_spacing) < 0)

# ---- neglected effect: free-electron kinetic term, band-edge mass kept ----
linear = 1 - alpha * mass * X
E_free = (-linear + np.sqrt(linear**2 + 4 * alpha * X)) / (2 * alpha)
free_spacing = np.diff(E_free)


# ---- neglected effect: finite barrier with the same P and valence edge ----
def finite_barrier_level(i):
    K2 = (2 * i + 1) / length**2

    def mismatch(energy):
        k_in = np.sqrt(max(energy * (energy + gap) / (C * gap) - K2, 0.0))
        kappa = np.sqrt(K2 + (barrier - energy) * (energy + gap) / (C * gap))
        return k_in * np.sin(k_in * width / 2) - kappa * np.cos(k_in * width / 2)
    return brentq(mismatch, kane_energy(C * K2), kane_energy(C * K2 + U))


E_barrier = np.array([finite_barrier_level(i) for i in range(5)])
barrier_spacing = np.diff(E_barrier)

# ---- other scales ----
bending = e * density_cm2 * 1e4 * width * 1e-9 / (8 * permittivity * epsilon_0)
mass_at_E = mass * (1 + 2 * alpha * E)
broadening = hbar / (mass_at_E[0] * m_e * mobility_cm2 * 1e-4)
states_cm2 = 2 * e * field / planck * 1e-4
second_subband = kane_energy(hw / 2 + 4 * U)


def row(values, scale=1e3, digits=2):
    return "  ".join(f"{v * scale:.{digits}f}" for v in values)


print(f"gap: {gap:.2f} eV; alpha: {alpha:.2f} 1/eV")
print(f"band-edge mass: {mass:.3f} m0")
print(f"channel width: {width:.1f} nm; field: {field:.1f} T")
print(f"magnetic length: {length:.3f} nm")
print(f"hbar^2/2m: {C:.4f} eV nm^2")
print(f"parabolic spacing hw: {hw*1e3:.2f} meV")
print(f"confinement term U: {U*1e3:.2f} meV")
print(f"X_n, n=0..4: {row(X)} meV")
print(f"E_n, n=0..4: {row(E)} meV")
print(f"spacings 0-1 to 3-4: {row(spacing)} meV")
print(f"grid spacings 0-1 to 3-4: {row(S_grid)} meV")
print(f"fall from first to last spacing: {100*(1-spacing[-1]/spacing[0]):.1f} %")
print(f"cyclotron mass at E_n: {row(mass_at_E, 1, 4)} m0")
print(f"s-weight at E_n: {row((1+alpha*E)/(1+2*alpha*E), 1, 3)}")
print(f"lowest level of second subband: {second_subband*1e3:.2f} meV")
print(f"largest level error, Landau-gauge grid: {grid_error*1e6:.1f} ueV")
print(f"largest level error, channel grid: {channel_error*1e6:.1f} ueV")
print(f"huge-gap control, gap: {1000*gap:.0f} eV")
print(f"control, last/first spacing: {control_ratio:.5f}")
print("Neglected effects")
print(f"spin-orbit splitting used: {split_off:.2f} eV")
print(f"band-edge g-factor: {g_edge:.2f}")
print(f"eight-band spin splitting, n=0..4: {row(spin_split)} meV")
print(f"eight-band mean spacings: {row(spin_spacing)} meV")
print(f"spacings with free-electron term: {row(free_spacing)} meV")
print(f"barrier height used: {barrier:.2f} eV")
print(f"finite-barrier E_n: {row(E_barrier)} meV")
print(f"finite-barrier spacings: {row(barrier_spacing)} meV")
print(f"sheet density: {density_cm2:.1e} cm^-2")
print(f"relative permittivity used: {permittivity:.1f}")
print(f"band bending, centre to wall: {bending*1e3:.1f} meV")
print(f"mobility used: {mobility_cm2:.1e} cm2/Vs")
print(f"zero-field hbar/tau from mobility, mass at E_0 (not the level width in the field): {broadening*1e3:.2f} meV")
print(f"thermal energy at 4.2 K: {k_boltzmann*4.2/e*1e3:.2f} meV")
print(f"thermal energy at 300 K: {k_boltzmann*300/e*1e3:.2f} meV")
print(f"states per level, both spins: {states_cm2:.3e} cm^-2")
print(f"filled levels, both spins: {density_cm2/states_cm2:.2f}")
print("PASS")
```

Printed output:

```
gap: 0.40 eV; alpha: 2.50 1/eV
band-edge mass: 0.025 m0
channel width: 15.0 nm; field: 10.0 T
magnetic length: 8.113 nm
hbar^2/2m: 1.5240 eV nm^2
parabolic spacing hw: 46.31 meV
confinement term U: 66.85 meV
X_n, n=0..4: 90.00  136.31  182.62  228.92  275.23 meV
E_n, n=0..4: 75.68  107.45  136.22  162.73  187.42 meV
spacings 0-1 to 3-4: 31.76  28.78  26.50  24.69 meV
grid spacings 0-1 to 3-4: 31.76  28.78  26.50  24.69 meV
fall from first to last spacing: 22.3 %
cyclotron mass at E_n: 0.0345  0.0384  0.0420  0.0453  0.0484 m0
s-weight at E_n: 0.863  0.825  0.797  0.776  0.758
lowest level of second subband: 195.25 meV
largest level error, Landau-gauge grid: 3.1 ueV
largest level error, channel grid: 11.1 ueV
huge-gap control, gap: 400 eV
control, last/first spacing: 0.99927
Neglected effects
spin-orbit splitting used: 0.40 eV
band-edge g-factor: -14.00
eight-band spin splitting, n=0..4: 5.05  4.21  3.60  3.12  2.74 meV
eight-band mean spacings: 32.76  29.86  27.63  25.84 meV
spacings with free-electron term: 32.05  29.11  26.86  25.08 meV
barrier height used: 1.30 eV
finite-barrier E_n: 64.63  97.86  127.70  155.00  180.33 meV
finite-barrier spacings: 33.23  29.83  27.31  25.33 meV
sheet density: 1.0e+12 cm^-2
relative permittivity used: 15.0
band bending, centre to wall: 22.6 meV
mobility used: 1.0e+05 cm2/Vs
zero-field hbar/tau from mobility, mass at E_0 (not the level width in the field): 0.34 meV
thermal energy at 4.2 K: 0.36 meV
thermal energy at 300 K: 25.85 meV
states per level, both spins: 4.836e+11 cm^-2
filled levels, both spins: 2.07
PASS
```
